# Two-terminal resistance of a square Hall plate from two-dimensional duality

## The error that has to be avoided

A square of conducting film has full-length contacts on two opposite sides. Without a magnetic field, its resistance is the sheet resistivity. It is tempting to keep this reading in a perpendicular field, since no Hall voltage is being measured. For the plate worked out below, the two-terminal resistance at 1 T is 1998 Ω, while the longitudinal sheet resistivity is 1560 Ω. Taking the first for the second would turn a mobility of 8000 cm²/Vs into $8000\times1560/1998\approx6250$ cm²/Vs, which is 22% too low.

The contacts cause the difference. A Hall field wants to build up across the current, but a metal contact permits no electric field along itself. The current must therefore bend near the contacts, and it crowds into corners. The flow pattern is complicated, yet for a square the resistance is simple:

$$R=\sqrt{\rho_{xx}^2+\rho_{xy}^2}. \tag{1}$$

The proof never needs the flow pattern. It turns the fields by a right angle and finds the same problem again.

## The boundary problem

The square occupies $0<x<L$, $0<y<L$. The current per unit width is $\mathbf j$, and the in-plane electric field is $\mathbf E$. Transport is local and linear, and the film is uniform and isotropic:

$$E_x=\rho_{xx}j_x+\rho_{xy}j_y,\qquad E_y=-\rho_{xy}j_x+\rho_{xx}j_y, \tag{2}$$

with $\rho_{xx}>0$. Both coefficients are sheet resistivities, in ohms, at the field actually applied. Any dependence of $\rho_{xx}$ on the magnetic field is thus already included.

In the steady state,

$$\partial_xj_x+\partial_yj_y=0,\qquad \partial_xE_y-\partial_yE_x=0. \tag{3}$$

The first equation is charge conservation. The second says that $\mathbf E=-\nabla\varphi$. The contacts at $x=0$ and $x=L$ are ideal equipotentials, so $E_y=0$ there. The edges at $y=0$ and $y=L$ are insulating, so $j_y=0$ there. Voltage and current are

$$V=\int_0^L E_x\,dx,\qquad I=\int_0^L j_x\,dy. \tag{4}$$

The first integral is the same for every $y$, because $\mathbf E$ is curl-free and each contact has one potential. The second is the same for every $x$, because charge is conserved and none leaves through the free edges. The resistance is $R=V/I$.

## Why the solution is unique

The proof will identify two solutions with each other, so we must know that a given voltage fixes the fields. We admit only fields with finite dissipated power.

Let $\mathbf e=-\nabla\chi$ and $\mathbf i$ be the differences between two solutions with the same $V$. We choose the potentials so that $\chi=0$ on both contacts. Since $\nabla\cdot\mathbf i=0$,

$$\int\mathbf i\cdot\mathbf e\,dA=-\int\nabla\cdot(\chi\,\mathbf i)\,dA=-\oint\chi\,\mathbf i\cdot\mathbf n\,d\ell=0. \tag{5}$$

The boundary integral vanishes on the contacts because $\chi=0$, and on the free edges because $\mathbf i\cdot\mathbf n=0$.

The corners need care, since fields may diverge there. Cut each corner off with a quarter circle of radius $r$. Finite power makes $\int r\,dr\int|\mathbf i|^2d\alpha$ finite, where $\alpha$ is the angle around the corner. There must then be radii tending to zero for which $r^2\int|\mathbf i|^2d\alpha\to0$; otherwise the radial integral would diverge logarithmically. By the Cauchy–Schwarz inequality, the current through these arcs tends to zero. The same holds for the potential change along them, because $|\mathbf e|$ is proportional to $|\mathbf i|$. Each arc starts on a contact, where $\chi=0$, so $\chi$ also tends to zero on it. The arcs contribute nothing in the limit.

On the other hand, (2) gives

$$\mathbf i\cdot\mathbf e=\rho_{xx}(i_x^2+i_y^2)+\rho_{xy}(i_xi_y-i_yi_x)=\rho_{xx}|\mathbf i|^2. \tag{6}$$

The Hall terms cancel: they do no work. Equations (5) and (6) together force $\mathbf i=0$, and hence $\mathbf e=0$.

The same integration for the solution itself, with $\varphi=V$ at $x=0$ and $\varphi=0$ at $x=L$, gives

$$VI=\rho_{xx}\int|\mathbf j|^2dA>0. \tag{7}$$

Hence $R>0$, which will settle the sign of a square root.

## Turning the fields by a right angle

Let $s$ be a positive constant with the unit of resistance, to be chosen shortly. Define

$$E_x'=-s\,j_y,\quad E_y'=s\,j_x,\qquad j_x'=-\frac{E_y}{s},\quad j_y'=\frac{E_x}{s}. \tag{8}$$

The new electric field is the old current turned counterclockwise by 90°, and the new current is the old electric field turned likewise. The new fields obey

$$\partial_xE_y'-\partial_yE_x'=s(\partial_xj_x+\partial_yj_y)=0, \tag{9}$$

$$\partial_xj_x'+\partial_yj_y'=-\frac1s(\partial_xE_y-\partial_yE_x)=0. \tag{10}$$

Charge conservation of the old problem has become the curl condition of the new one, and the reverse. This is where two dimensions enter: a quarter turn in the plane converts a divergence into a curl.

The edges also exchange roles. On $x=0$ and $x=L$ we had $E_y=0$, so now $j_x'=0$: the old contacts are insulating. On $y=0$ and $y=L$ we had $j_y=0$, so now $E_x'=0$: the old free edges are equipotential contacts.

The power density is unchanged, since

$$\mathbf E'\cdot\mathbf j'=(-sj_y)\left(-\frac{E_y}{s}\right)+(sj_x)\frac{E_x}{s}=\mathbf E\cdot\mathbf j. \tag{11}$$

The new fields therefore also have finite total power and belong to the class in which solutions are unique.

## The material law of the dual plate

From (8), $j_x=E_y'/s$, $j_y=-E_x'/s$, $E_x=sj_y'$ and $E_y=-sj_x'$. Insert these in (2) and multiply by $s$, changing the sign of the second equation:

$$s^2j_y'=\rho_{xx}E_y'-\rho_{xy}E_x',\qquad s^2j_x'=\rho_{xy}E_y'+\rho_{xx}E_x'. \tag{12}$$

To isolate $E_x'$, multiply the second equation by $\rho_{xx}$ and subtract $\rho_{xy}$ times the first. The terms in $E_y'$ cancel:

$$s^2(\rho_{xx}j_x'-\rho_{xy}j_y')=(\rho_{xx}^2+\rho_{xy}^2)E_x'.$$

To isolate $E_y'$, add $\rho_{xy}$ times the second to $\rho_{xx}$ times the first:

$$s^2(\rho_{xy}j_x'+\rho_{xx}j_y')=(\rho_{xx}^2+\rho_{xy}^2)E_y'.$$

Now choose

$$s=\sqrt{\rho_{xx}^2+\rho_{xy}^2}. \tag{13}$$

The prefactors cancel and leave

$$E_x'=\rho_{xx}j_x'-\rho_{xy}j_y',\qquad E_y'=\rho_{xy}j_x'+\rho_{xx}j_y'. \tag{14}$$

This is (2) with the sign of $\rho_{xy}$ reversed. The dual plate is made of the same film with the opposite Hall response.

Its voltage, from $y=0$ to $y=L$, and its current in the same direction are

$$V'=\int_0^LE_y'\,dy=s\int_0^Lj_x\,dy=sI,\qquad I'=\int_0^Lj_y'\,dx=\frac1s\int_0^LE_x\,dx=\frac Vs. \tag{15}$$

Therefore

$$R'=\frac{V'}{I'}=\frac{s^2I}{V}=\frac{s^2}{R},\qquad RR'=s^2. \tag{16}$$

## The diagonal mirror closes the argument

The dual plate differs from the original in two respects: its contacts lie on the other pair of sides, and its Hall sign is reversed. Reflection in the diagonal $x=y$ undoes both. Define

$$\tilde E_x(x,y)=E_y'(y,x),\qquad \tilde E_y(x,y)=E_x'(y,x),$$

and treat the current in the same way. Equations (14) become

$$\tilde E_x=\rho_{xx}\tilde j_x+\rho_{xy}\tilde j_y,\qquad \tilde E_y=-\rho_{xy}\tilde j_x+\rho_{xx}\tilde j_y,$$

which is the original law (2). Reflection preserves a zero divergence and a zero curl. The contacts return to $x=0$ and $x=L$, since $\tilde E_y(0,y)=E_x'(y,0)=0$, and likewise at $x=L$. The free edges return to $y=0$ and $y=L$ in the same way.

The reflected dual fields thus solve the original problem with voltage $V'$ and current $I'$. By uniqueness and linearity their ratio is $R$, so $R'=R$. Equation (16) becomes $R^2=s^2$, and $R>0$ selects $R=s$. This proves (1).

The argument also gives a local result. Since $V'=sI=RI=V$, the reflected dual solution has the original voltage and must coincide with the original solution. Hence

$$E_x(x,y)=s\,j_x(y,x),\qquad E_y(x,y)=-s\,j_y(y,x). \tag{17}$$

Setting $y=0$ in the first relation shows that the field along the lower free edge has the same profile as the current entering through the left contact. Crowding at a contact and a steep potential along the adjoining edge are two views of one feature.

## What happens at the corners

Equations (2) and (3) give $\rho_{xx}(\partial_xj_y-\partial_yj_x)=0$, so $\mathbf j$ is curl-free as well. It follows from (2) that $\mathbf E$ is also divergence-free. The function $F=E_x-iE_y$ is then analytic in $z=x+iy$, and near the corner at the origin we may try $F\propto z^p$.

Take $\rho_{xy}>0$ and define the Hall angle by $\tan\theta=\rho_{xy}/\rho_{xx}$. On the free edge, where $\arg z=0$, the condition $j_y=0$ gives $E_y/E_x=-\tan\theta$. The phase of $F$ is therefore $\theta$, up to a multiple of $\pi$. On the contact, where $\arg z=\pi/2$, $E_y=0$ requires a phase that is a multiple of $\pi$. Thus

$$\theta+\frac{p\pi}{2}=m\pi,\qquad p=-\frac{2\theta}{\pi}+2m, \tag{18}$$

with integer $m$. Finite power requires $p>-1$, so the lowest allowed exponent is $-2\theta/\pi$. The field may diverge, but its square remains integrable for $\theta<\pi/2$. At the other end of the same contact the geometry is mirrored, $\theta$ changes sign, and the lowest exponent is $+2\theta/\pi$. A half turn about the centre, with the voltage reversed, maps the problem onto itself. The two corners of strong field are therefore diagonally opposite.

## Two limits

For $\rho_{xy}\to0$, (1) gives $R\to\rho_{xx}$, with the first correction quadratic:

$$R\approx\rho_{xx}+\frac{\rho_{xy}^2}{2\rho_{xx}}.$$

Reversing the magnetic field changes the sign of $\rho_{xy}$ and leaves $R$ unchanged.

For $\rho_{xx}\to0$ at fixed $\rho_{xy}$, $R\to|\rho_{xy}|$. The plate still dissipates $|\rho_{xy}|I^2$, although its longitudinal resistivity vanishes. Equation (7) shows how: $\int|\mathbf j|^2dA$ must grow as $|\rho_{xy}|I^2/\rho_{xx}$. The corner exponent tends to $-1$, where the square of the field ceases to be integrable. At $\rho_{xx}=0$ itself the uniqueness proof fails, so the value $|\rho_{xy}|$ is reached here as a limit.

## Rectangles and anisotropic films

For a rectangle of length $L$ and width $W$, everything up to (16) remains valid with the integration limits adjusted. The diagonal mirror now produces a plate of length $W$ and width $L$, so

$$R(L/W)\,R(W/L)=\rho_{xx}^2+\rho_{xy}^2. \tag{19}$$

Only the product is fixed. In a long bar the current far from the contacts runs along $x$, so $j_y=0$ and $E_x=\rho_{xx}j_x$. The resistance per square is $\rho_{xx}$. In a short, wide plate the contacts enforce $E_y=0$ over most of the area. Then $j_y=(\rho_{xy}/\rho_{xx})j_x$ and

$$E_x=\left(\rho_{xx}+\frac{\rho_{xy}^2}{\rho_{xx}}\right)j_x=\frac{s^2}{\rho_{xx}}j_x.$$

The square lies at the geometric mean of these two values per square.

If the film has different resistivities $\rho_{11}$ along $x$ and $\rho_{22}$ along $y$, with Hall terms $\pm\rho_{xy}$, the elimination after (12) runs as before with $s^2=\rho_{11}\rho_{22}+\rho_{xy}^2$. The dual film keeps $\rho_{11}$ and $\rho_{22}$ in place and reverses the Hall sign. A mirror $x\to-x$ restores that sign without moving the contacts at $y=0$ and $y=L$. A square therefore obeys

$$R_xR_y=\rho_{11}\rho_{22}+\rho_{xy}^2, \tag{20}$$

where the subscript gives the direction from contact to contact. The diagonal mirror would exchange $\rho_{11}$ and $\rho_{22}$, so it no longer proves $R_x=R_y$.

## A room-temperature Hall plate

Consider a square of side 100 µm in a modulation-doped semiconductor heterojunction at 300 K. We take a sheet density $n=5\times10^{11}$ cm⁻², a mobility $\mu=8000$ cm²/Vs and an effective mass of 0.07 electron masses. These are rough typical values for such devices.

For electrons with drift velocity $\mathbf v$, the force balance is $\mathbf v/\mu+\mathbf v\times\mathbf B=-\mathbf E$, and $\mathbf j=-ne\mathbf v$. With $\mathbf B$ along $+z$, eliminating $\mathbf v$ gives (2) with

$$\rho_{xx}=\frac1{ne\mu},\qquad \rho_{xy}=\frac B{ne}.$$

Here $ne=8.01\times10^{-4}$ C/m² and $\mu=0.8$ m²/Vs. At 1 T, $\rho_{xx}=1560.4$ Ω and $\rho_{xy}=1248.3$ Ω, so

$$R=\sqrt{1560.4^2+1248.3^2}\ \Omega=1998.3\ \Omega.$$

A current of 10 µA needs 19.98 mV. At 2 T, $\rho_{xy}$ doubles to 2496.6 Ω and $R$ rises to 2944.1 Ω. In this model $\rho_{xx}$ does not change with field, so the whole increase comes from the Hall term.

The Hall angle at 1 T is 38.7°. By (18), the potential difference from the contact, measured along the free edge, varies as $r^{0.57}$ at a strong-field corner and as $r^{1.43}$ at a weak-field one.

For other shapes we solve the boundary problem by finite elements, extrapolating from two meshes. At 1 T, a rectangle with $L/W=2$ has 3588.2 Ω and one with $L/W=1/2$ has 1112.8 Ω. The root of their product is 1998.3 Ω, as (19) requires. The longer plate exceeds the square by 1590 Ω, close to $\rho_{xx}$: the added length behaves almost like a piece of long bar.

## How far a real plate departs from the model

Energy-dependent scattering can shift $R$ by several per cent or more. The thermal energy is 25.9 meV and the zero-temperature Fermi energy 17.1 meV, so carriers of many energies take part. Both this Fermi energy and the average below assume a single occupied subband. In a GaAs-like junction at 300 K the next subband lies only some 30 to 35 meV higher, and the lowest may hold no more than about 55 to 65% of the electrons. Suppose the scattering time grows as the square root of energy, with the zero-field mobility held at 8000 cm²/Vs. Averaging the conductivity tensor over the thermal distribution at 1 T and inverting it gives $\rho_{xx}=1616$ Ω and $\rho_{xy}=1330$ Ω. Then $R=2093$ Ω, 4.8% above the single-time value. Equation (1) still holds; its inputs have changed. The size of the shift depends on the assumed law: it is 6.8% for a scattering time falling as the inverse square root of energy and 16% for one growing linearly with energy. Including the higher subbands moves the 4.8% to about 5.5% if the law is applied to the in-plane kinetic energy in each subband, and to about 5% if energy is counted from the bottom of the lowest one. These power laws are illustrations only. At 300 K a GaAs-like junction is limited mainly by inelastic optical-phonon scattering, with an emission threshold near 36 meV that no power law describes, so the true shift may lie outside this range.

This matters if the density is to be found from two-terminal data alone. Assuming a field-independent $\rho_{xx}$, one would infer

$$\rho_{xy}=\sqrt{2093^2-1560^2}\ \Omega\approx1395\ \Omega,$$

and hence a density of $4.5\times10^{11}$ cm⁻², about 11% too low for the square-root law assumed here.

Geometry and anisotropy break the square's symmetry. Finite elements at 1 T show that a length 1% too large raises $R$ by 0.83%. Multiplying $\rho_{11}$ by 1.05 and dividing $\rho_{22}$ by 1.05 gives $R_x=2080.7$ Ω and $R_y=1919.1$ Ω. The first is 4.1% above $s$, while the root of the product remains 1998.3 Ω.

Contacts add resistance. With a rough typical value of 0.2 Ω mm and uniform current, each contributes $0.2/0.1=2$ Ω. The total of 4 Ω holds at zero field. In a field the current is not uniform along the contact, and solving the plate with this resistance spread along both contacts gives a smaller addition, 2.6 Ω or 0.13% of $R$ at 1 T. Temperature also matters: if the mobility falls roughly as $T^{-2}$, $R$ at 1 T rises by 0.41% per kelvin.

Other effects are small on their natural scales. The mean free path is 0.1 to 0.2 µm, depending on how the speed is averaged, or 0.1 to 0.2% of the side, so a local law is reasonable except close to contacts and corners. The Landau-level spacing at 1 T is 1.65 meV, 6% of the thermal energy. The mean field at 10 µA is 2 V/cm. The dissipated power $VI$, shared among the $5\times10^7$ electrons of the plate, is $4\times10^{-15}$ W each; with a rough energy relaxation time of 1 ps and a heat capacity of about $k_B$ per electron, the average heating is well below 1 mK. Parallel conduction in the doped barrier need not be small at 300 K. A uniform second channel changes $\rho_{xx}$ and $\rho_{xy}$ without affecting (1); for example, $1$ to $2\times10^{11}$ cm⁻² at 1000 cm²/Vs lowers $R$ at 1 T by 3 to 5%. Density variations across the film are not sized here. They break the assumption of uniformity, and their effect depends on their pattern.

For a plate of this kind, (1) is thus useful at the level of a few per cent, provided that the film is uniform and isotropic to a similar degree, that the plate is square to a per cent or two, that the contacts span the full sides (contacts short by 5% of the side at each end raise $R$ at 1 T by about 0.8%, and short by 10% by about 2.6%), and that $\rho_{xx}$ and $\rho_{xy}$ are taken at the working field and temperature.
